# Bosman-Havinga Decomposition of an Oxide's Permittivity Temperature Coefficient: test program

```python
# Result under test, for a cubic oxide with permittivity eps and N=(eps-1)(eps+2):
#   (1/N) (d eps/dT)_p = A + B + C
#   A = -beta/3, B = phi*beta/3, C = (1/3)(d ln alpha/dT)_V
# alpha: polarizability per formula unit, (eps-1)/(eps+2) = alpha/(3 eps0 V)
# beta: volume expansion coefficient; phi = (d ln alpha/d ln V)_T
# Model: alpha = electronic part + quantum anharmonic polar mode; the volume
# follows from the free energy at fixed pressure. v denotes V/V0.
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import erfc

kB, hbar, eps0 = sc.k, sc.hbar, sc.epsilon_0
ZERO = np.zeros(3)
INDEX = np.array(list(product(range(-5, 6), repeat=3)))
FCC = 0.5 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])


def field_tensor(cell, q=ZERO, tau=ZERO):
    """eps0*V*(field at tau)/(dipole), dipoles exp(iqR) on the lattice.
    At q=0 the macroscopic field is left out, so this is the Lorentz tensor."""
    vol = abs(np.linalg.det(cell))
    eta = np.sqrt(np.pi) / vol ** (1 / 3)
    R = INDEX @ cell
    d = tau - R
    r = np.linalg.norm(d, axis=1)
    keep = r > 1e-9
    own_site = not keep.all()
    d, r, phase = d[keep], r[keep], np.exp(1j * (R[keep] @ q))
    gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * r) ** 2)
    b = erfc(eta * r) / r**3 + gauss / r**2
    c = 3 * erfc(eta * r) / r**5 + gauss * (2 * eta**2 + 3 / r**2) / r**2
    near = (d * (phase * c)[:, None]).T @ d - np.sum(phase * b) * np.eye(3)
    if own_site:
        near = near + 4 * eta**3 / (3 * np.sqrt(np.pi)) * np.eye(3)
    K = INDEX @ (2 * np.pi * np.linalg.inv(cell).T) + q
    k2 = np.sum(K**2, axis=1)
    K, k2 = K[k2 > 1e-12], k2[k2 > 1e-12]
    weight = np.exp(-k2 / (4 * eta**2) + 1j * (K @ tau)) / k2
    return vol * near / (4 * np.pi) - (K * weight[:, None]).T @ K


# --- Lorentz field from explicit lattice sums at all fluorite sites
SITES = np.array([[0., 0, 0], [.25, .25, .25], [.75, .75, .75]])


def lorentz_matrix(e):
    """zz Lorentz factors between the three sites, lattice stretched by e in z."""
    stretch = np.diag([1, 1, 1 + e])
    return np.array([[field_tensor(FCC @ stretch, ZERO, (a - b) @ stretch)[2, 2].real
                      for b in SITES] for a in SITES])


L_sites = lorentz_matrix(0.0)
assert np.allclose(L_sites, 1 / 3, atol=1e-8)
L = L_sites[0, 0]
q_small = 2 * np.pi * 1e-3 * np.array([1, 2, 3]) / np.sqrt(14)
t_small = np.linalg.eigvalsh(field_tensor(FCC, q_small))
assert np.allclose(t_small, [-2 / 3, 1 / 3, 1 / 3], atol=1e-4)

# --- model parameters (round values)
V0 = 33.0e-30               # static volume per formula unit, m^3
B0 = 200e9                  # static bulk modulus, Pa
Q = 2.5 * sc.e              # ionic charge of the polar coordinate
MU = 23.7 * sc.atomic_mass  # reduced mass of the polar coordinate
K0 = 500.0                  # short-range stiffness at V0, N/m
ELL = 0.05e-9               # hardening length, m
G4 = K0 / ELL**2            # quartic constant, N/m^3
GAM = 1.3                   # Grueneisen parameter of the polar stiffness
AEL = 4 * np.pi * eps0 * 4.4e-30  # electronic polarizability at V0
S_EL = 0.6                  # d ln(alpha_el)/d ln V
WAVE_B = 300.0              # wavenumber of the six other modes, 1/cm
GAM_B = 2.0                 # their Grueneisen parameter
HW_B = sc.h * sc.c * WAVE_B * 100
T0, T1 = 300.0, 358.0

NB = 30
X = np.diag(np.sqrt(np.arange(1, NB) / 2), 1)
X = X + X.T
X4 = np.linalg.matrix_power(X, 4)


def stiffness(v):
    return K0 * v ** (-2 * GAM)


def polar_mode(v, T, g):
    """Free energy and static polarizability of one polar oscillator."""
    w = np.sqrt(stiffness(v) / MU)
    hw, b2 = hbar * w, hbar / (MU * w)
    e, c = np.linalg.eigh(np.diag(np.arange(NB) + 0.5) + g * b2**2 / (4 * hw) * X4)
    boltz = np.exp(-(e - e[0]) * hw / (kB * T))
    Z = boltz.sum()
    pop = boltz / Z
    x = c.T @ X @ c
    gap = e[None, :] - e[:, None] + np.eye(NB)
    chi = np.sum(x**2 * (pop[:, None] - pop[None, :]) / gap) * b2 / hw
    return hw * e[0] - kB * T * np.log(Z), Q**2 * chi


def free_energy(v, T, g):
    hw = HW_B * v ** (-GAM_B)
    bath = hw / 2 + kB * T * np.log1p(-np.exp(-hw / (kB * T)))
    return 0.5 * B0 * V0 * (v - 1) ** 2 + 3 * polar_mode(v, T, g)[0] + 6 * bath


def equilibrium(T, p, g=G4):
    h = 1e-3

    def excess(v):
        return -(free_energy(v + h, T, g) - free_energy(v - h, T, g)) / (2 * h * V0) - p
    return brentq(excess, 0.97, 1.06, xtol=1e-14, rtol=1e-14)


def alpha(v, T, g=G4):
    return AEL * v**S_EL + polar_mode(v, T, g)[1]


def permittivity(v, T):
    """Solves P = alpha*(E + L P/eps0)/V with the lattice-sum value of L."""
    x = alpha(v, T) / (eps0 * v * V0)
    return 1 + x / (1 - L * x)


def phi_of(fun, v):
    h = 1e-3
    return np.log(fun(v * (1 + h)) / fun(v * (1 - h))) / np.log((1 + h) / (1 - h))


def c_numeric(v, T, g, dT=2.0):
    return (alpha(v, T + dT, g) - alpha(v, T - dT, g)) / (2 * dT) / (3 * alpha(v, T, g))


def c_first_order(v, T, g):
    k = stiffness(v)
    y = hbar * np.sqrt(k / MU) / (2 * kB * T)
    share = polar_mode(v, T, g)[1] / alpha(v, T, g)
    return -share * g / k * kB / k * (y / np.sinh(y)) ** 2


# --- direct derivatives at constant pressure and at constant temperature
dT, dp = 2.0, 5e7
v0 = equilibrium(T0, 0.0)
vp, vm = equilibrium(T0 + dT, 0.0), equilibrium(T0 - dT, 0.0)
wp, wm = equilibrium(T0, dp), equilibrium(T0, -dp)
eps = permittivity(v0, T0)
N = (eps - 1) * (eps + 2)
beta = (vp - vm) / (2 * dT * v0)
kappa = -(wp - wm) / (2 * dp * v0)
deps_dT = (permittivity(vp, T0 + dT) - permittivity(vm, T0 - dT)) / (2 * dT)
deps_dp = (permittivity(wp, T0) - permittivity(wm, T0)) / (2 * dp)
deps_dT_V = (permittivity(v0, T0 + dT) - permittivity(v0, T0 - dT)) / (2 * dT)

# --- the decomposition
phi = phi_of(lambda v: alpha(v, T0), v0)
A, B, C = -beta / 3, phi * beta / 3, c_numeric(v0, T0, G4)
tol = 1e-4 * abs(A)   # finite-difference error
assert abs(A + B + C - deps_dT / N) < tol
assert abs(A + B + beta / kappa * deps_dp / N) < tol
assert abs(C - deps_dT_V / N) < tol

# --- other convention: alpha' = eps0 V (eps-1), no local field
phi_alt = phi_of(lambda v: v * (permittivity(v, T0) - 1), v0)
A_alt = -(eps - 1) / eps * beta
B_alt = (eps - 1) / eps * beta * phi_alt
scale = N / eps
assert abs(A_alt + B_alt - scale * (A + B)) < 3e-4 * abs(scale * A)

# --- microscopic formulas in the limits where they hold
a_ion = polar_mode(v0, T0, G4)[1]
a_el = AEL * v0**S_EL
a_ion_h = polar_mode(v0, T0, 0.0)[1]
phi_h = (S_EL * a_el + 2 * GAM * a_ion_h) / (a_el + a_ion_h)
assert abs(phi_of(lambda v: alpha(v, T0, 0.0), v0) - phi_h) < 1e-4
assert abs(c_numeric(v0, T0, 0.0)) < 1e-12
weak = c_numeric(v0, T0, G4 / 20) / c_first_order(v0, T0, G4 / 20)
assert abs(weak - 1) < 0.02   # next order in the quartic constant
assert C < 0

# --- lattice modes: Lyddane-Sachs-Teller ratio and dipolar coupling of cells
V = v0 * V0
x_el, x_ion = a_el / (eps0 * V), a_ion / (eps0 * V)
eps_inf = 1 + x_el / (1 - L * x_el)
k_eff = Q**2 / a_ion


def stiffness_ratio(t):
    return 1 - x_ion * t / (1 - x_el * t)


r_long, r_trans = stiffness_ratio(t_small[0]), stiffness_ratio(t_small[2])
assert abs(r_long / r_trans / (eps / eps_inf) - 1) < 1e-3
w_eff = np.sqrt(k_eff / MU)
y0 = hbar * w_eff / (2 * kB * T0)
quantum = (y0 / np.sinh(y0)) ** 2


def coupling_factor(n):
    recip = 2 * np.pi * np.linalg.inv(FCC).T
    total = []
    for m in product(range(n), repeat=3):
        t = np.linalg.eigvalsh(field_tensor(FCC, (np.array(m) + 0.5) / n @ recip))
        assert abs(t.sum()) < 1e-8     # a dipole field is traceless
        r = stiffness_ratio(t)
        assert r.min() > 0
        y = y0 * np.sqrt(r)
        total.append(np.mean((y / np.sinh(y)) ** 2 / r))
    return np.mean(total) / quantum


coup6, coup8 = coupling_factor(6), coupling_factor(8)
assert abs(coup6 / coup8 - 1) < 0.05

# --- film clamped on silicon (rough typical expansion and Poisson ratio)
a_sub, nu = 2.6e-6, 0.3
a_film = beta / 3
mech = a_sub - a_film
lam, shear = 2 * nu / (1 - 2 * nu), 1.0
rate_z = a_film + brentq(lambda ez: lam * (2 * mech + ez) + 2 * shear * ez, -1, 1, xtol=1e-16)
assert abs(rate_z - a_film - 2 * nu / (1 - nu) * (a_film - a_sub)) < 1e-10
beta_cl = 2 * a_sub + rate_z
tc_cl = scale * ((phi - 1) * beta_cl / 3 + C)
de = 1e-4
L_up, L_dn = lorentz_matrix(de), lorentz_matrix(-de)
x_tot = x_el + x_ion


def eps_sites(share, Lmat):
    x = share * x_tot
    return 1 + np.linalg.solve(np.eye(3) - x[:, None] * Lmat, x).sum()


shape = []
for share in ([1, 0, 0], [0, .5, .5], [.5, .25, .25]):
    w = np.array(share, float)
    slope = (eps_sites(w, L_up) - eps_sites(w, L_dn)) / (2 * de)
    formula = (eps - 1) ** 2 * (w @ ((L_up - L_dn) / (2 * de)) @ w)
    assert abs(slope - formula) < 1e-3 * (eps - 1) ** 2
    shape.append(slope / eps * (rate_z - a_sub))

# --- dielectric nonlinearity at 1 MV/cm
E_use = 1e8


def fields(u):
    e_loc = (k_eff * u + G4 * u**3) / Q
    P = (a_el * e_loc + Q * u) / V
    return e_loc - L * P / eps0, P


u_use = brentq(lambda u: fields(u)[0] - E_use, 0, 2e-11, xtol=1e-20)
(E2, P2), (E1, P1) = fields(u_use * 1.001), fields(u_use * 0.999)
eps_field = 1 + (P2 - P1) / (eps0 * (E2 - E1))

# --- heating to the upper temperature of use
v1 = equilibrium(T1, 0.0)
eps1 = permittivity(v1, T1)
tc = deps_dT / eps
ppm = 1e6
vol_A3 = 4 * np.pi * eps0 * 1e-30

print(f"Inputs: V0 = {V0*1e30:.1f} A^3, B0 = {B0/1e9:.0f} GPa, Q = {Q/sc.e:.1f} e")
print(f"  k0 = {K0:.0f} N/m, hardening length = {ELL*1e9:.3f} nm, g = {G4:.2e} N/m^3")
print(f"  reduced mass = {MU/sc.atomic_mass:.1f} u, gamma = {GAM}, s = {S_EL}")
print(f"  alpha_el(V0)/(4 pi eps0) = {AEL/vol_A3:.2f} A^3")
print(f"  six other modes: {WAVE_B:.0f} 1/cm, gamma = {GAM_B}")
print(f"Lorentz factor from lattice sum = {L:.8f}")
print(f"Volume at {T0:.0f} K = {V*1e30:.3f} A^3")
print(f"alpha_el/(4 pi eps0) at {T0:.0f} K = {a_el/vol_A3:.4f} A^3")
print(f"alpha_ion/(4 pi eps0) at {T0:.0f} K = {a_ion/vol_A3:.4f} A^3")
print(f"alpha/(3 eps0 V) = {x_tot/3:.5f}")
print(f"eps = {eps:.3f}, eps_infinity = {eps_inf:.3f}")
print(f"N = (eps-1)(eps+2) = {N:.1f}, N/eps = {scale:.3f}")
print(f"beta = {beta*ppm:.3f} ppm/K")
print(f"kappa = {kappa*1e9:.6f} 1/GPa")
print(f"phi = {phi:.4f}, harmonic formula = {phi_h:.4f}")
print(f"(d eps/dp)_T = {deps_dp*1e9:.4f} 1/GPa")
print(f"A = {A*ppm:.4f} ppm/K")
print(f"B = {B*ppm:.4f} ppm/K")
print(f"C = {C*ppm:.4f} ppm/K")
print(f"A+B+C = {(A+B+C)*ppm:.4f} ppm/K")
print(f"direct (d eps/dT)_p/N = {deps_dT/N*ppm:.4f} ppm/K")
print(f"A+B from pressure route = {-beta/kappa*deps_dp/N*ppm:.4f} ppm/K")
print(f"C first-order formula = {c_first_order(v0, T0, G4)*ppm:.4f} ppm/K")
print(f"numeric C / formula at g/20 = {weak:.4f}")
print(f"Shares of TC_eps: A {scale*A*ppm:.1f}, B {scale*B*ppm:.1f}, C {scale*C*ppm:.1f} ppm/K")
print(f"TC_eps = {tc*ppm:.2f} ppm/K")
print(f"TCC of free capacitor = {(tc+beta/3)*ppm:.2f} ppm/K")
print(f"No-local-field split: expansion {A_alt*ppm:.1f}, volume-polarizability {B_alt*ppm:.1f} ppm/K")
print(f"Volume part in both splits: {scale*(A+B)*ppm:.2f} and {(A_alt+B_alt)*ppm:.2f} ppm/K")
print(f"eps at {T1:.0f} K = {eps1:.4f}, linear estimate = {eps+deps_dT*(T1-T0):.4f}")
print(f"relative change {T0:.0f} to {T1:.0f} K = {(eps1/eps-1)*100:.3f} %")
print(f"Local polar mode = {w_eff/(2*np.pi*sc.c*100):.0f} 1/cm")
print(f"Transverse optical mode = {w_eff*np.sqrt(r_trans)/(2*np.pi*sc.c*100):.0f} 1/cm")
print(f"LO/TO squared ratio = {r_long/r_trans:.4f}, eps/eps_infinity = {eps/eps_inf:.4f}")
print(f"Quantum factor (y/sinh y)^2 in C = {quantum:.3f} (classical: 1)")
print(f"Dipolar coupling multiplies C by {coup8:.3f} (8^3 mesh), {coup6:.3f} (6^3)")
print(f"TC_eps with that factor on C = {(tc+scale*C*(coup8-1))*ppm:.1f} ppm/K")
print(f"Clamped film, normal along a cube axis: substrate {a_sub*ppm:.1f} ppm/K, Poisson ratio {nu}")
print(f"  out-of-plane rate = {rate_z*ppm:.2f} ppm/K, volume rate = {beta_cl*ppm:.2f} ppm/K")
print(f"  TC_eps without shape term = {tc_cl*ppm:.1f} ppm/K")
print(f"  shape term, dipoles on cations = {shape[0]*ppm:.1f} ppm/K")
print(f"  shape term, dipoles on oxygens (cubic lattice unstable) = {shape[1]*ppm:.1f} ppm/K")
print(f"  shape term, half on each (cubic lattice unstable) = {shape[2]*ppm:.1f} ppm/K")
print(f"Field {E_use/1e8:.0f} MV/cm: displacement {u_use*1e12:.3f} pm")
print(f"  small-signal eps changes by {(eps_field/eps-1)*100:.3f} %")
print("checks complete")
```

Output:

```
Inputs: V0 = 33.0 A^3, B0 = 200 GPa, Q = 2.5 e
  k0 = 500 N/m, hardening length = 0.050 nm, g = 2.00e+23 N/m^3
  reduced mass = 23.7 u, gamma = 1.3, s = 0.6
  alpha_el(V0)/(4 pi eps0) = 4.40 A^3
  six other modes: 300 1/cm, gamma = 2.0
Lorentz factor from lattice sum = 0.33333333
Volume at 300 K = 33.410 A^3
alpha_el/(4 pi eps0) at 300 K = 4.4327 A^3
alpha_ion/(4 pi eps0) at 300 K = 2.9293 A^3
alpha/(3 eps0 V) = 0.92302
eps = 36.971, eps_infinity = 4.753
N = (eps-1)(eps+2) = 1401.8, N/eps = 37.917
beta = 24.446 ppm/K
kappa = 0.004841 1/GPa
phi = 1.3681, harmonic formula = 1.4037
(d eps/dp)_T = -0.8327 1/GPa
A = -8.1487 ppm/K
B = 11.1485 ppm/K
C = -2.3278 ppm/K
A+B+C = 0.6721 ppm/K
direct (d eps/dT)_p/N = 0.6721 ppm/K
A+B from pressure route = 2.9998 ppm/K
C first-order formula = -2.5075 ppm/K
numeric C / formula at g/20 = 0.9961
Shares of TC_eps: A -309.0, B 422.7, C -88.3 ppm/K
TC_eps = 25.48 ppm/K
TCC of free capacitor = 33.63 ppm/K
No-local-field split: expansion -23.8, volume-polarizability 137.5 ppm/K
Volume part in both splits: 113.75 and 113.75 ppm/K
eps at 358 K = 37.0141, linear estimate = 37.0259
relative change 300 to 358 K = 0.116 %
Local polar mode = 594 1/cm
Transverse optical mode = 247 1/cm
LO/TO squared ratio = 7.7785, eps/eps_infinity = 7.7785
Quantum factor (y/sinh y)^2 in C = 0.530 (classical: 1)
Dipolar coupling multiplies C by 1.871 (8^3 mesh), 1.872 (6^3)
TC_eps with that factor on C = -51.4 ppm/K
Clamped film, normal along a cube axis: substrate 2.6 ppm/K, Poisson ratio 0.3
  out-of-plane rate = 12.90 ppm/K, volume rate = 18.10 ppm/K
  TC_eps without shape term = -4.0 ppm/K
  shape term, dipoles on cations = -22.7 ppm/K
  shape term, dipoles on oxygens (cubic lattice unstable) = -364.2 ppm/K
  shape term, half on each (cubic lattice unstable) = 71.8 ppm/K
Field 1 MV/cm: displacement 1.054 pm
  small-signal eps changes by -0.676 %
checks complete
```
